# Levels and triplet ground state of the negative nitrogen-vacancy centre

**Q.** The nitrogen-vacancy centre is a hole in a crystal with a foreign atom beside it. Why should a handful of orbitals describe its electrons?

**A.** Because removing a carbon atom from diamond leaves four broken bonds. Three belong to carbon neighbours, the fourth to nitrogen. Each neighbour keeps one orbital pointing into the vacancy: call them \(c_1,c_2,c_3\) and \(n\). I treat these four as a closed set and leave out the rest of the crystal, so what follows is a statement about that model. I take the orbitals as real and orthonormal, the nuclei as fixed in C3v symmetry, and spin-orbit coupling as absent. The axis runs through the nitrogen and the vacancy.

The carbons supply one electron each and the nitrogen two. The negative charge state, the one used as a qubit, has one more, which makes six.

**Q.** What does symmetry say about the four orbitals before any energy is known?

**A.** It says how they combine. A symmetry operation permutes the orbitals, so its character is the number left in place: 4 for the identity, 1 for a threefold rotation (only \(n\) stays), and 2 for a mirror plane (\(n\) and one carbon stay). In the same order the irreducible characters are \(A_1=(1,1,1)\), \(A_2=(1,1,-1)\) and \(E=(2,-1,0)\). With one identity, two rotations and three mirrors,

\[
N_{A_1}=\tfrac{4+2+6}{6}=2,\qquad N_{A_2}=\tfrac{4+2-6}{6}=0,\qquad N_E=\tfrac{8-2+0}{6}=1 .
\]

There are two \(a_1\) orbitals and one \(e\) pair. The nitrogen orbital is itself \(a_1\), and the carbons give

\[
c=\frac{c_1+c_2+c_3}{\sqrt3},\qquad x=\frac{2c_1-c_2-c_3}{\sqrt6},\qquad y=\frac{c_2-c_3}{\sqrt2}.
\]

**Q.** And the energies? An orbital energy in a system of interacting electrons needs a definition.

**A.** I define it by removal from the filled shell of eight electrons. The matrix \(F\) of removal levels has diagonal elements \(E_C\) and \(E_N\), an element \(-t\) between two carbons, and \(-s\) between nitrogen and a carbon. I assume \(t>0\), the bonding sign.

Take a carbon combination \(\sum_i v_ic_i\) with \(\sum_i v_i=0\). Its coupling to nitrogen is \(-s\sum_i v_i=0\). On carbon \(i\), \(F\) gives

\[
E_Cv_i-t\sum_{j\ne i}v_j=E_Cv_i+tv_i ,
\]

so both \(x\) and \(y\) have the energy \(\varepsilon_e=E_C+t\). In \(c\), each carbon has two neighbours of the same sign, so the energy is \(E_C-2t\). Its coupling to \(n\) is \(3(-s)/\sqrt3=-\sqrt3\,s\). The \(a_1\) levels are therefore

\[
\varepsilon_\pm=\frac{E_N+E_C-2t}{2}\pm\sqrt{\left(\frac{E_N-E_C+2t}{2}\right)^2+3s^2}.
\]

As an example I choose round parameters: \(E_C=0\), \(E_N=-2.0\), \(t=0.8\) and \(s=0.5\), all in eV. The mean is \(-1.8\) and the root is \(\sqrt{0.04+0.75}=0.89\), so the \(a_1\) levels lie at \(-2.69\) and \(-0.91\) eV, and \(e\) lies at \(0.80\) eV. The carbon weights of the two \(a_1\) orbitals are 0.39 and 0.61, so neither is a pure nitrogen lone pair.

**Q.** In your example \(e\) is on top. Is it always?

**A.** No. Both \(a_1\) levels lie below \(e\) when \(\varepsilon_e-F\) is positive definite on \((c,n)\):

\[
\begin{pmatrix}3t&\sqrt3\,s\\ \sqrt3\,s&E_C+t-E_N\end{pmatrix}>0
\quad\Longleftrightarrow\quad (E_C+t-E_N)\,t>s^2 .
\]

The first diagonal element is positive, so the sign of the determinant decides. A low nitrogen level helps; a strong nitrogen-carbon coupling pushes the upper \(a_1\) level towards \(e\). Here \(2.8\times0.8=2.24\) exceeds \(0.25\) eV².

**Q.** Then six electrons fill both \(a_1\) levels and put two in \(e\). Does symmetry now make the state a triplet?

**A.** It restricts the choices without ordering them. The filled \(a_1\) orbitals contribute no spin and no change of symmetry. For two electrons in \(e\), the characters of the symmetric and antisymmetric orbital products are \(\tfrac12[\chi(g)^2\pm\chi(g^2)]\). The square of a rotation is a rotation and the square of a mirror is the identity, so

\[
\text{antisymmetric: }\left(\tfrac{4-2}{2},\tfrac{1+1}{2},\tfrac{0-2}{2}\right)=(1,1,-1)=A_2,
\]
\[
\text{symmetric: }\left(\tfrac{4+2}{2},\tfrac{1-1}{2},\tfrac{0+2}{2}\right)=(3,0,1)=A_1+E .
\]

The Pauli principle pairs the antisymmetric orbital part with the symmetric spin part, the triplet. The allowed terms are \({}^3A_2\), \({}^1E\) and \({}^1A_1\).

**Q.** So the order has to come from the repulsion.

**A.** Yes. Write \((ab|cd)\) for the repulsion between the charge distributions \(ab\) and \(cd\), with \(J=(xx|yy)\) and \(K=(xy|xy)\). The distribution \(x^2+y^2\) is invariant, while \(x^2-y^2\) and \(2xy\) are, up to a sign, partners in \(E\). Distributions of different symmetry, or different partners, do not interact, and partners have equal self-repulsion. Hence \((xx|xx)=(yy|yy)\), \((xx|xy)=0\), and

\[
2(xx|xx)-2J=4K\quad\Rightarrow\quad (xx|xx)=J+2K .
\]

The energies within \(e^2\) follow:

\[
\begin{aligned}
{}^3A_2:\ &(xy-yx)/\sqrt2 &&\to J-K,\\
{}^1E:\ &(xy+yx)/\sqrt2 &&\to J+K,\\
{}^1E:\ &(xx-yy)/\sqrt2 &&\to (J+2K)-K=J+K,\\
{}^1A_1:\ &(xx+yy)/\sqrt2 &&\to (J+2K)+K=J+3K .
\end{aligned}
\]

\(K\) is twice the electrostatic energy of the charge distribution \(xy\). That energy is an integral of a squared field, so \(K\) is positive. Within \(e^2\) the triplet is lowest.

**Q.** You have only shown that for two electrons confined to \(e\). Singlets can borrow from configurations with a hole in \(a_1\). Could one of them sink below the triplet?

**A.** That can happen, so all configurations must be kept. For this I need a definite repulsion: \(U\) for two electrons on one carbon, \(U_N\) on nitrogen, \(V\) between two carbons, \(V'\) between carbon and nitrogen. Products of different site orbitals are neglected as charge distributions. In this model, with \(p_i=x_iy_i=(0,-1,1)/\sqrt{12}\) and \(\sum_ip_i=0\),

\[
K=U\sum_ip_i^2+V\sum_{i\ne j}p_ip_j=(U-V)\sum_ip_i^2=\frac{U-V}{6}.
\]

**Q.** How much does that neglect cost?

**A.** I can give one measure of it. Place sp³ hybrids in the STO-3G basis on three unrelaxed carbon sites of diamond, with the bond length rounded to 1.5 Å, and orthogonalize them symmetrically. The Coulomb integrals give \(K=2.22\) eV, against \((20.53-7.86)/6=2.11\) eV from the site formula, which is 5% below the integral. These integrals are bare: the crystal's screening is missing, so they are no guide to the splittings of the real centre. For the model I take smaller round values: \(U=4.0\), \(U_N=5.0\), \(V=1.5\), \(V'=1.2\) eV.

**Q.** Six interacting electrons in four orbitals still look like a numerical problem.

**A.** Count what is missing instead. Six electrons in eight spin orbitals are two holes, with \(\binom82=28\) states. Let \(m_{i\sigma}=1-n_{i\sigma}\) count holes and let \(m_i\) be its sum over spin. Then

\[
n_{i\uparrow}n_{i\downarrow}=1-m_i+m_{i\uparrow}m_{i\downarrow},\qquad
n_in_j=4-2m_i-2m_j+m_im_j .
\]

The constants belong to the filled-shell energy \(E_{\rm full}\). The linear terms shift the bare site energies to the removal levels \(E_C\) and \(E_N\), which is why I defined them that way. Exchanging creation and annihilation operators reverses the sign of the hopping. So a hole has the one-particle matrix \(-F\), and two holes repel with the same \(U,U_N,V,V'\).

**Q.** Where is \({}^3A_2\) in this picture?

**A.** Both holes are in \(e\), with the wavefunction \((xy-yx)/\sqrt2\). It vanishes when the holes share a site, and \(e\) has no nitrogen part, so the holes are always on two different carbons and repel by \(V\):

\[
E({}^3A_2)=E_{\rm full}-2\varepsilon_e+V .
\]

No other configuration can mix in. A triplet with one hole in \(a_1\) and one in \(e\) is \({}^3E\), and one with holes in both \(a_1\) orbitals is \({}^3A_1\). Within the model this energy is exact.

**Q.** The singlets do mix, though. How do you bound them from below?

**A.** Subtract \(E({}^3A_2)\) from the two-hole Hamiltonian. Each hole then has the one-particle matrix \(\varepsilon_e-F\), and the repulsion is counted from \(V\). It becomes \(0\) for different carbons, \(U-V\) for the same carbon, \(V'-V\) for one hole on each species, and \(U_N-V\) for two on nitrogen.

Assign the amount \(V'-V\) to every hole on nitrogen. This accounts for the mixed case in full. For two holes on nitrogen it counts \(2(V'-V)\), leaving \(U_N-V-2(V'-V)=U_N+V-2V'\). Therefore

\[
H-E({}^3A_2)=G(1)+G(2)+(U-V)P_{CC}+(U_N+V-2V')P_{NN},
\]

where \(P_{CC}\) and \(P_{NN}\) project on two holes on the same carbon and on nitrogen. The one-hole operator \(G\) is zero on \(e\), and on \((c,n)\) it is

\[
G=\begin{pmatrix}3t&\sqrt3\,s\\ \sqrt3\,s&d'\end{pmatrix},\qquad d'=E_C+t-E_N-(V-V').
\]

Suppose \(U>V\) and \(U_N+V-2V'\ge0\). If also

\[
d'\,t>s^2 ,
\]

then \(G\) is positive on \((c,n)\), and no term in the sum can be negative. A total of zero requires both holes in \(e\) and no weight on doubly occupied carbons. Since \(J=\sum_{ij}x_i^2y_j^2V_{ij}=V+K\), with \(V_{ii}=U\) and \(V_{i\ne j}=V\), the \(e^2\) singlets have \(J+K-V=2K\) and \(J+3K-V=4K\), both positive. Only \({}^3A_2\) reaches zero, so it is the ground state.

**Q.** That is a sufficient condition. Perhaps the triplet survives beyond it.

**A.** It does not. In any triplet the orbital part is antisymmetric, so both projectors give zero and the energy is just \(G(1)+G(2)\). With one hole in \(e\), the \({}^3E\) energies are the two eigenvalues of the \(G\) block. If \(d't<s^2\), its determinant \(3(d't-s^2)\) is negative and one \({}^3E\) level lies below \({}^3A_2\).

In the example \(d'=0.8+2.0-0.3=2.5\) eV, so \(d't=2.0\) eV² against \(s^2=0.25\) eV², and \(U_N+V-2V'=4.1\) eV. The condition was also tested on 300 random parameter sets, leaving out those within 0.02 eV² of equality. The 158 sets that fulfilled it had a \({}^3A_2\) ground state and the 142 that violated it had another.

**Q.** Is this just the earlier condition that \(e\) be the highest level?

**A.** It differs by \(V-V'\). When a hole moves from carbon to nitrogen, its repulsion with the other hole changes from \(V\) to \(V'\). Raise \(E_N\) in the example. The orbital \(e\) stays on top up to \(E_N=0.8-0.25/0.8=0.49\) eV, but the triplet \({}^3A_2\) is lowest only up to \(0.49-0.30=0.19\) eV. Diagonalization of the six-electron problem finds the crossing at the same place. Between the two values the orbital order looks right and the ground state is not \({}^3A_2\).

**Q.** How far do the singlets sink in your example?

**A.** For \({}^1E\), use the two-hole states \((xx-yy)/\sqrt2\), \((cx+xc)/\sqrt2\) and \((nx+xn)/\sqrt2\), and let \(u=U-V\). The amplitudes for both holes on carbon 1, 2 or 3 are \((2,-1,-1)/(3\sqrt2)\) for the first, \((2,-1,-1)/3\) for the second, and zero for the third. Their scalar products give the elements of \(P_{CC}\): \(\tfrac13\), \(\tfrac23\), and \(\tfrac{\sqrt2}{3}\) between them. Adding \(G\),

\[
M_E=\begin{pmatrix}u/3&\sqrt2u/3&0\\ \sqrt2u/3&3t+2u/3&\sqrt3\,s\\ 0&\sqrt3\,s&d'\end{pmatrix}.
\]

The upper left \(2\times2\) determinant is \(ut+2u^2/9-2u^2/9=ut\), so

\[
\det M_E=d'\,ut-3s^2\,\frac u3=u\,(d't-s^2).
\]

The lowest \({}^1E\) level thus meets \({}^3A_2\) at the same point as \({}^3E\) does. This coincidence rests on the neglect of products of different site orbitals; symmetry does not require it.

With \(u=2.5\) eV, the \(e^2\) configuration alone puts \({}^1E\) at \(u/3=0.83\) eV. The full block puts it at 0.41 eV, about half. The off-diagonal elements are responsible, since without them the root would be \(u/3\). The \({}^1A_1\) level drops from 1.67 to 1.31 eV in the full calculation. The lowest \({}^3E\) level is \(2.45-\sqrt{0.05^2+0.75}=1.58\) eV. These are terms of the chosen model, not predicted excitation energies of diamond. The numerical output lists them, with \(V'\) also appearing as Vn.

**Q.** If repulsion favours the triplet, a very large \(u\) should make the gap to \({}^1E\) as large as you like.

**A.** It does so within \(e^2\), where the gap is \(u/3\), but not in the full model. For \(u\to\infty\) the singlet must avoid double occupation. The first two \({}^1E\) states can do this in the combination with coefficients \((\sqrt2,-1)/\sqrt3\), whose same-site amplitudes cancel. Its energy is \(\tfrac13\cdot3t=t\), and its coupling to the third state is \(-\tfrac1{\sqrt3}\sqrt3\,s=-s\). The gap tends to the lower root of

\[
\begin{pmatrix}t&-s\\-s&d'\end{pmatrix},
\]

which here is \(1.65-\sqrt{0.85^2+0.5^2}=0.66\) eV. In this example the limit is set mainly by hopping: two holes on different carbons avoid the large repulsion as a singlet too, but pay for it, mostly in kinetic energy.

**Q.** What happens if the nitrogen is made identical to a carbon?

**A.** Then \(E_N=E_C\), \(s=t\), \(U_N=U\) and \(V'=V\), the tetrahedral vacancy with the same number of electrons. The \(a_1\) levels become \(E_C-t\pm\sqrt{t^2+3t^2}\), that is \(E_C-3t\) and \(E_C+t\). The upper one joins \(e\) to form a threefold level. At the same time \(d'=t\), so \(d't=s^2\), and \({}^3A_2\) is degenerate with \({}^3E\) and \({}^1E\). Tetrahedral symmetry enforces only the first of these, because \({}^3A_2\) and \({}^3E\) together form \({}^3T_1\). The degeneracy with \({}^1E\) comes from neglecting products of different site orbitals and is lifted when they are kept. In this model the triplet is singled out by the difference between nitrogen and carbon, provided that difference has the sign \(d't>s^2\).

**Q.** You fixed the nuclei in C3v. Could the ground state itself destroy that symmetry?

**A.** Not through an energy term linear in the displacement, which would mean a force already present at the symmetric geometry. A distortion that lowers the symmetry is of type \(E\) or \(A_2\), and the force along it is an expectation value in an orbital \(A_2\) state. Since \(A_2\otimes A_2=A_1\) contains neither type, it vanishes. This excludes a linear Jahn–Teller distortion of \({}^3A_2\); it does not prove stability at second order. There the distortion mixes \({}^3A_2\) with higher triplets, which lowers its energy, and the elastic energy of the crystal must outweigh that gain.

## Values computed for the example and the checks

```
MODEL PARAMETERS
E_C = 0.00 eV
E_N = -2.00 eV
t = 0.80 eV
s = 0.50 eV
U = 4.00 eV
U_N = 5.00 eV
V = 1.50 eV
Vn = 1.20 eV
ONE-ELECTRON LEVELS
lower a1 = -2.6888 eV
upper a1 = -0.9112 eV
e (twofold) = 0.8000 eV
carbon weight, lower a1 = 0.3875
carbon weight, upper a1 = 0.6125
GROUND-STATE CRITERION
d' = 2.5000 eV
d' t = 2.0000 eV^2
s^2 = 0.2500 eV^2
U_N + V - 2V' = 4.1000 eV
critical E_N, from diagonalization = 0.1875 eV
critical E_N, from formula = 0.1875 eV
random cases with 3A2 lowest = 158
random cases with another ground state = 142
SIX-ELECTRON TERMS, measured from the ground state
number of states = 28
3A2: 0.0000 eV, 3 states
1E: 0.4119 eV, 2 states
1A1: 1.3090 eV, 1 states
3E: 1.5825 eV, 6 states
1E: 2.2344 eV, 2 states
3E: 3.3175 eV, 6 states
E^2 CONFIGURATION ALONE
K = (U - V)/6 = 0.4167 eV
1E above 3A2 = 0.8333 eV
1A1 above 3A2 = 1.6667 eV
CARBON HYBRIDS, DIAMOND GEOMETRY, BARE INTEGRALS
bond length = 1.5 angstrom
overlap of two hybrids = 0.1393
U = 20.526 eV
V = 7.859 eV
J = 9.885 eV
K = 2.223 eV
(U - V)/6 = 2.111 eV
```
